\section*{The two-fifths law for edge retreat in solid-state dewetting}

\section{Result and model}

A solid film of thickness $h_0$ lies on a rigid, flat substrate and ends at a straight edge. Atoms move along its free surface, and the edge retreats by a distance $L(t)$, pushing a growing rim in front of it. When the rim is much larger than $h_0$ and the film is still connected,
\begin{equation}
L(t)\simeq\left(\frac52\right)^{2/5}\left(\frac{a(\theta)}{h_0}\right)^{3/5}(Bt)^{2/5}.
\label{law}
\end{equation}
Here $\theta$ is the contact angle inside the film, $B$ measures surface diffusion, and $a(\theta)$ is a dimensionless rim area, with $a\to m=\tan\theta$ at small angles. The first derivation below holds for finite slopes. The second obtains the small-angle form without using the rim's shape, and also gives the first correction.

The law has an upper limit in time. A valley forms ahead of the rim and deepens as the rim grows. When it touches the substrate the rim is cut off, so \eqref{law} is the asymptote of an unbroken profile, which a film of this kind approaches but does not follow indefinitely.

The surface energy $\gamma$ is taken as isotropic. Let $s$ be arc length measured from the edge into the film, and let $K$ be the curvature, positive on a hill. The chemical potential relative to a flat surface is $\gamma\Omega K$, with $\Omega$ the atomic volume. With surface diffusivity $D_s$ and $\nu$ mobile atoms per area, the atomic flux is $-(D_s\nu/k_BT)\,\partial_s(\gamma\Omega K)$. Multiplication by $\Omega$ gives the volume flux per length of edge, and conservation gives the outward normal velocity:
\begin{equation}
J=-BK_s,\qquad v_n=-J_s=BK_{ss},\qquad
B=\frac{D_s\gamma\Omega^2\nu}{k_BT}.
\label{flux}
\end{equation}
The unit of $B$ is length$^4$/time. No material crosses the edge, so $J=0$ there, and $\theta$ is constant.

\section{First derivation: a travelling rim}

\subsection{Volume and scaling}

Let the film occupy $x>L(t)$, with height $y$, and let $X$ be a fixed point far ahead, where $J=0$. The volume between $L$ and $X$ is constant. Subtracting the volume $h_0(X-L)$ of a uniform film gives
\begin{equation}
\int_L^X (y-h_0)\,dx=h_0L+\text{constant}.
\label{volume}
\end{equation}
The constant records the initial edge shape and becomes negligible as $L$ grows. If the rim has height and width of order $R$ at fixed angle, then $R^2\sim h_0L$.

The speed $V=dL/dt$ follows from the flux needed to move this rim. Consider the region between the edge and a plane that moves with it. The plane sweeps material into the region at rate $Vy$, while surface diffusion carries material out at rate $J$. If the profile travels without changing, the two balance:
\begin{equation}
J=Vy.
\label{travel}
\end{equation}
Inside the rim this is of order $VR$. Far ahead, where $y=h_0$ but $J=0$, the balance fails by $Vh_0$, which is the rate at which the rim gains volume. That rate is smaller than the internal flux by a factor $h_0/R$.

Since $K\sim1/R$ varies over a distance $R$, the available flux is $J\sim B/R^2$. Equating it to $VR$ gives $V\sim B/R^3$, and therefore
\begin{equation}
\frac{dL}{dt}\sim\frac{B}{(h_0L)^{3/2}},\qquad
L^{5/2}\sim\frac{Bt}{h_0^{3/2}}.
\end{equation}
This is the exponent $2/5$. Equating $B/R^2$ to the rate $Vh_0$ at which volume is collected would give $L\sim t^{1/2}$, but that balance omits the transport of the whole rim.

The assumption of a travelling shape can now be checked. From $R\sim(h_0L)^{1/2}$, $dR/dt\sim V(h_0/L)^{1/2}\sim Vh_0/R$. Growth is slower than translation by $h_0/R$, so to leading order the rim has the steady shape belonging to its present size.

\subsection{The prefactor}

Let $\varphi$ be the angle of the surface tangent, so that $K=-\varphi_s$ and $J=B\varphi_{ss}$. With $k=(V/B)^{1/3}$, equation \eqref{travel} becomes
\begin{equation}
\varphi_{ss}=k^3y,\qquad y_s=\sin\varphi,\qquad
\varphi(0)=\theta,\quad y(0)=0.
\label{rim}
\end{equation}
To leading order the film ahead has zero thickness on the scale of the rim, so $y$ and $\varphi$ decay to zero. Far ahead, $\varphi_{sss}=k^3\varphi$ has one growing and two decaying solutions. Excluding the growing one leaves two constants, which the two edge conditions fix.

Setting $s=S/k$ and $y=Y/k$ removes $k$ from \eqref{rim}. The rim area is therefore
\begin{equation}
\int y\,dx=\frac{a(\theta)}{k^2},\qquad
a(\theta)=\int_0^\infty Y\cos\varphi\,dS .
\end{equation}
Numerical solution gives $a=0.511$, $0.950$ and $1.269$ at $30^\circ$, $60^\circ$ and $90^\circ$. Equating the area to $h_0L$ gives $k^2=a/(h_0L)$, and $V=Bk^3$ becomes
\begin{equation}
\frac{dL}{dt}=B\left(\frac{a}{h_0L}\right)^{3/2}.
\label{speed}
\end{equation}
Multiplying by $L^{3/2}$ and integrating,
\begin{equation}
\frac25L^{5/2}=B\left(\frac{a}{h_0}\right)^{3/2}t .
\end{equation}
The integration constant is dropped at late time. Raising both sides to the power $2/5$ gives \eqref{law}. According to this law, at fixed $B$ and $\theta$ the time needed to retreat a given distance is proportional to $h_0^{3/2}$. More generally $t=(h_0^4/B)f(L/h_0)$, so the thickness exponent is $4-1/n$ with $n=d\ln L/d\ln t$; for $n\simeq0.42$, as found below near break-off, it is about $1.6$.

The speed was tested at $80^\circ$ by evolving the full nonlinear curve with zero film thickness ahead, so that the rim area stayed fixed. The ratio of the evolved speed to $B(a/\text{area})^{3/2}$ was $0.999$. In this test the valley was allowed, as a mathematical continuation, to pass below the substrate.

\subsection{Small slopes and the valley}

For small slopes, $\varphi\simeq y_\xi$ with $\xi=x-L$, and \eqref{rim} becomes $y_{\xi\xi\xi}=k^3y$. The exponents are $k$ times the cube roots of unity. The decaying combination with $y(0)=0$ and slope $m$ at the edge is
\begin{equation}
y=\frac{2m}{\sqrt3\,k}\,e^{-k\xi/2}
\sin\left(\frac{\sqrt3}{2}k\xi\right).
\label{shape}
\end{equation}
Using $\int_0^\infty e^{-p\xi}\sin q\xi\,d\xi=q/(p^2+q^2)$ with $p=k/2$ and $q=\sqrt3k/2$, its area is
\begin{equation}
\frac{2m}{\sqrt3\,k}\,
\frac{\sqrt3k/2}{k^2/4+3k^2/4}=\frac{m}{k^2}.
\end{equation}
Thus $a\to m$. The extrema satisfy $\tan(\sqrt3k\xi/2)=\sqrt3$. The first, at argument $\pi/3$, is the crest, and the next, at $4\pi/3$, is the valley:
\begin{equation}
y_{\rm crest}=\frac mk e^{-\pi/(3\sqrt3)}=0.546\frac mk,\qquad
y_{\rm valley}=-\frac mk e^{-4\pi/(3\sqrt3)}=-0.0891\frac mk .
\label{extrema}
\end{equation}
Since $m/k=(mh_0L)^{1/2}$, both grow as $L^{1/2}\propto t^{1/5}$.

\section{Second derivation: integral balances}

For small slopes $K=-h_{xx}$, and \eqref{flux} becomes $h_t=-Bh_{xxxx}$. In the frame of the edge this reads
\begin{equation}
h_t=Vh_\xi-Bh_{\xi\xi\xi\xi},\qquad
h=0,\quad h_\xi=m,\quad h_{\xi\xi\xi}=0\quad\text{at }\xi=0.
\label{moving}
\end{equation}
The last condition is zero flux. Let $w=h-h_0$, let $c(t)=h_{\xi\xi}(0,t)$, which is unknown, and define
\begin{equation}
W(\sigma,t)=\int_0^\infty e^{-\sigma\xi}w\,d\xi .
\end{equation}
The disturbance $w$ is assumed to decay fast enough for the integrals used here to exist. Integration by parts, with $w(0)=-h_0$, gives
\begin{align}
\int_0^\infty e^{-\sigma\xi}w_\xi\,d\xi&=\sigma W+h_0,\\
\int_0^\infty e^{-\sigma\xi}w_{\xi\xi\xi\xi}\,d\xi
&=\sigma^4W+\sigma^3h_0-\sigma^2m-\sigma c .
\end{align}
Inserting these in \eqref{moving} and collecting terms,
\begin{equation}
W_t=(V-B\sigma^3)(\sigma W+h_0)+B\sigma^2m+B\sigma c .
\label{transform}
\end{equation}

Three balances follow. Write $W=M_0-\sigma M_1+\cdots$, where $M_0=\int w\,d\xi$ and $M_1=\int\xi w\,d\xi$. The terms of order $\sigma^0$ and $\sigma^1$, and the value at $\sigma=k$, where $V-B\sigma^3=0$, are
\begin{align}
\dot M_0&=Vh_0, \label{m0}\\
-\dot M_1&=VM_0+Bc, \label{m1}\\
W_t\big|_{\sigma=k}&=Bk(km+c). \label{wk}
\end{align}
The time derivative in \eqref{wk} is taken at fixed $\sigma$ before $\sigma$ is set equal to $k$. Equation \eqref{m0} is volume conservation and integrates to $M_0=h_0L$ plus a constant.

\subsection{Leading order}

At late time the rim changes over a time $L/V$. With width $1/k$ and height $m/k$, $M_0\sim m/k^2$ and $M_1\sim m/k^3$. Hence $\dot M_1/(VM_0)\sim1/(kL)$, and $W_t$ in \eqref{wk} is smaller than $Bk^2m$ by the same factor. Since $h_0L\sim m/k^2$, this factor is $h_0k/m$, the ratio of film thickness to rim height. Dropping both derivatives, \eqref{wk} gives $c=-km$, and \eqref{m1} gives
\begin{equation}
M_0=-\frac{Bc}{V}=\frac{Bkm}{Bk^3}=\frac{m}{k^2}.
\end{equation}
With $M_0=h_0L$ this is \eqref{speed} for $a=m$, and integration again gives \eqref{law}. The profile \eqref{shape} was not needed.

\subsection{First correction}

The omitted derivatives can now be evaluated with the leading solution. Dropping $W_t$ and the $h_0$ term in \eqref{transform}, and using $c=-km$,
\begin{equation}
W=\frac{m(\sigma-k)}{\sigma^3-k^3}
=\frac{m}{\sigma^2+k\sigma+k^2}.
\end{equation}
Expansion at small $\sigma$ gives $M_1=m/k^3$, so $\dot M_1=-3m\dot k/k^4$. Differentiation at fixed $\sigma$ gives
\begin{equation}
W_t\big|_{\sigma=k}=-\frac{m(\sigma+2k)\dot k}{(\sigma^2+k\sigma+k^2)^2}\bigg|_{\sigma=k}
=-\frac{m\dot k}{3k^3}.
\end{equation}
Equation \eqref{wk} then yields $Bc=-Bkm-m\dot k/(3k^4)$, and \eqref{m1} becomes
\begin{equation}
VM_0=-Bc-\dot M_1
=Bkm+\left(\frac13+3\right)\frac{m\dot k}{k^4}.
\end{equation}
To find $\dot k$, differentiate $M_0=m/k^2$ and use \eqref{m0}: $-2m\dot k/k^3=h_0Bk^3$, so $\dot k=-h_0Bk^6/(2m)$. Dividing by $V=Bk^3$,
\begin{equation}
M_0=\frac{m}{k^2}-\frac53\frac{h_0}{k}.
\label{corrected}
\end{equation}

Now measure lengths along the film in $h_0/m$ and time in $(h_0/m)^4/B$, writing $\Lambda=mL/h_0$ and $\tau$ for time. Equation \eqref{corrected} becomes
\begin{equation}
\left(\frac{d\Lambda}{d\tau}\right)^{-2/3}
=\Lambda+\frac53\sqrt\Lambda+O(1).
\end{equation}
Raising this to the power $3/2$ and integrating gives $\tau=\frac25\Lambda^{5/2}+\frac54\Lambda^2+\cdots$. The local exponent is therefore
\begin{equation}
n=\frac{\tau}{\Lambda}\frac{d\Lambda}{d\tau}
=\frac25\left(1+\frac{25}{8\sqrt\Lambda}\right)
\left(1-\frac{5}{2\sqrt\Lambda}\right)+\cdots
=\frac25\left(1+\frac{5}{8\sqrt\Lambda}+\cdots\right).
\label{exponent}
\end{equation}
It approaches $2/5$ from above.

This was tested by solving \eqref{moving} in time from the smooth edge $h=1-e^{-\xi}(1-\xi^2/6)$ in scaled units, again continuing the profile below the substrate. At $\Lambda\simeq10^4$ the correction coefficient was $1.68$, against $5/3$, and the exponent was $0.4026$, against $0.4025$ from \eqref{exponent}. At $\Lambda\simeq10^5$ the exponent was $0.4008$.

\section{Where the law ends}

Setting the valley depth in \eqref{extrema} equal to $h_0$ gives a leading estimate of break-off, $\Lambda=1/0.0891^2\simeq126$. Started from the smooth edge given above, the small-slope evolution breaks at $\Lambda=179$, with crest height $7.9h_0$ and $n=0.421$; these values depend somewhat on the starting edge. The estimate is thus about 30\% below the evolved distance. The speed correction cannot account for this: at given $\Lambda$ it makes $1/k$ larger, which deepens the leading valley. The finite film thickness must also change the shape and raise the valley, a correction not calculated here.

The exponent is thus close to $2/5$ before the film breaks, although the prefactor is still converging. After break-off a new edge starts near the former valley. If the process settles into a repeating cycle, the mean retreat over many cycles is linear in time. That later stage was not simulated.

\section{A silicon film}

Consider silicon on silicon dioxide with $h_0=10$~nm at $1173$~K. Rough typical inputs are $\theta=80^\circ$, $\gamma=1.2$~J/m$^2$ and $D_s=10^{-7}$~cm$^2$/s. With $\Omega=0.020$~nm$^3$, $\nu=6.8$~nm$^{-2}$ and $k_BT=0.101$~eV, and with $\gamma=7.49$~eV/nm$^2$,
\begin{equation}
B=\frac{10^7\times7.49\times(0.020)^2\times6.8}{0.101}
\simeq2.0\times10^6\ \text{nm}^4/\text{s}.
\end{equation}
Here $\nu$ is the density of all surface sites, so $D_s$ must be an average over all surface atoms; the diffusivity of a single adatom would have to be paired with the much smaller adatom density. The time unit is $h_0^4/B\simeq5.0$~ms. At $80^\circ$, $a=1.18$ and the numerical factor in \eqref{law} is $(5/2)^{2/5}a^{3/5}=1.59$. After $60$~s,
\begin{equation}
L=1.59\times10\ \text{nm}\times
\left(\frac{60}{0.0050}\right)^{2/5}\simeq680\ \text{nm}.
\end{equation}
Evolution of the full curve from a square edge gives about $600$~nm, so the law is 13 to 14\% too high relative to it. Break-off comes at about $380$ to $390$~s and $1.3\,\mu$m, with a crest of about $80$~nm. There the law is 9\% too high and the local exponent is $0.419$. Two numerical resolutions gave break-off distances of $133.9h_0$ (coarse) and $132.9h_0$ (fine, at $389$~s). The time stepping is first order, so the converged distance is about $132h_0$, and the converged time is about 2\% shorter, near $380$~s. The remaining values are in the numerical output.

These inputs are meant to lie in the regime of thin silicon-on-insulator layers, but the distances are estimates. The diffusivity is the least certain input: at fixed time, a factor of ten in $D_s$ changes the law's $L$ by $10^{2/5}\simeq2.5$, provided the film is still unbroken. The break-off time varies as $1/D_s$, so with $D_s$ ten times larger the film would break at just under $40$~s, before the $60$~s used above. A $10$~K rise changes the law's $L$ at fixed time by about 8\% for an assumed activation energy of $2.4$~eV. Silicon also forms facets, which the isotropic model excludes. For a smooth fourfold energy variation of 2\%, the stiffness $\gamma+\gamma''$ varies by 30\%; using its extreme values throughout the rim multiplies $L$ by $0.87$ to $1.11$. This does not bound the effect of true facets, which may also alter the valley and the break-off.

Three other omissions are smaller for these numbers. Evaporation at an assumed vapour pressure of $10^{-9}$~Torr removes about $0.015$~nm before break-off. A stress of $100$~MPa, with a modulus of $130$~GPa, stores an energy density $0.003$ times the capillary pressure $\gamma/y_{\rm crest}$ at break-off; at the valley, where break-off is decided and $|K|\simeq0.009/h_0$, the ratio is about $0.035$. The density of mobile atoms in equilibrium with a curved surface varies as $\exp(\gamma\Omega K/k_BT)$, so treating $D_s\nu$, and hence $B$, as constant requires $\gamma\Omega K/k_BT\ll1$; this ratio is $0.15$ for $K=1/h_0$ and $0.02$ for $K=1/y_{\rm crest}$ at break-off. Two further omissions may matter more. In vacuum, silicon can react with the oxide at the edge to form SiO gas, which removes film material and etches the substrate; the model excludes both. The other is waviness along the edge. The break-off time is about $20$ times $y_{\rm crest}^4/B$. On a flat surface, diffusion acts on a wave of wavelength $\lambda$ at the rate $B(2\pi/\lambda)^4$, which reaches $1/t$ at $\lambda=2\pi(Bt)^{1/4}\simeq105h_0$, with $t$ the break-off time. This is about twice the distance from the edge to the valley. It is not an upper limit along the rim, because the curvature of the rim's cross-section also changes with its local area $A$. For a ridge with a circular-arc profile this gives long waves a rate of order $B\theta(2\pi/\lambda)^2/A$, which for $A=h_0L$ at break-off reaches $1/t$ at $\lambda\simeq180h_0$. Whether a wave grows requires a three-dimensional calculation.

\section{What each derivation assumes}

Both derivations require isotropic surface diffusion, a straight edge with no flux through it, a constant contact angle and a connected film. Both use the slow growth of a large rim, but in different ways.

The first replaces the evolving rim by a travelling one. It retains the full curvature and so gives the prefactor at finite contact angle, but it needs the solution of the rim equation. Its scaling part needs less: a single rim length, fixed angles and a curvature that varies by order $1/R$ over a distance $R$. It gives the size of the neglected terms, $h_0/R$, but not their coefficient.

The second assumes small slopes and a disturbance that decays ahead of the edge. In return, its three balances hold for the time-dependent small-slope problem before any steady shape is assumed. Slow growth enters when their time derivatives are dropped, and restoring those derivatives yields the coefficient $5/3$. That coefficient belongs to small slopes; at $80^\circ$ the departure from the law was taken from the full evolution.

\section*{Numbers as computed}
\begin{verbatim}
SMALL-SLOPE EVOLUTION (lengths h0/m, heights h0)
local exponent at L = 9.97e+04: 0.4008
V L^1.5 / B there (law: 1): 0.9921
correction coefficient at L = 9996: 1.684
its derived value 5/3: 1.667
local exponent there: 0.4026
derived local exponent there: 0.4025
crest times k/m, evolution: 0.5467
crest times k/m, formula: 0.5463
valley depth times k/m, formula: 0.0891
break-off L, leading estimate: 126.1
break-off L, evolution: 179.0
crest height at break-off: 7.92 h0
local exponent at break-off: 0.421
TRAVELLING RIM, FULL CURVATURE
a at 30 deg: 0.5108
a at 60 deg: 0.9501
a at 90 deg: 1.2688
a at 80 deg: 1.1775
crest and valley depth times k: 0.6979, 0.1147
speed, evolution / rim equation: 0.9990
FILM AT 80 DEG UP TO BREAK-OFF (units h0, h0^4/B)
law coefficient (5/2)^0.4 a^0.6: 1.5913
break-off time: 7.823e+04
break-off L, fine and coarse: 132.9, 133.9
crest height at break-off: 7.96
valley position from original edge: 182.2
local exponent at break-off: 0.419
L from law / L from evolution: 1.086
SILICON EXAMPLE (rough inputs)
thickness: 10 nm; temperature: 1173 K
surface energy: 1.2 J/m2
surface diffusivity: 1e-07 cm2/s
atomic volume: 0.0200 nm3
surface site density: 6.78 nm^-2
kT: 0.1011 eV
B: 2.013e+06 nm4/s; h0^4/B: 4.968 ms
retreat after 60 s, law: 683 nm
retreat after 60 s, evolution: 602 nm
break-off time: 389 s
retreat at break-off: 1329 nm
crest height at break-off: 79.6 nm
first-cycle mean advance: 4.69 nm/s
NEGLECTED EFFECTS
fourfold energy anisotropy assumed: 2 %
factor on L from stiffness: 0.87 to 1.11
L change for +10 K at 2.4 eV: 8.4 %
evaporated at 1e-09 Torr: 1.5e-02 nm
stress energy / capillary, 100 MPa, 130 GPa: 2.6e-03
gamma Omega K/kT, K=1/h0: 0.148
gamma Omega K/kT, K=1/crest: 0.019
break-off time / (crest^4/B): 19.5
\end{verbatim}
